**Thermal scatter of interconnect lifetimes: formula against the full Arrhenius law**

For a lifetime $t=A\,e^{E/(k_BT)}$, a line-to-line temperature standard deviation $\sigma_T$ about the mean $T_0$ gives $\ln t$ the standard deviation $s_T=E\sigma_T/(k_BT_0^2)$. Here $E$ is the activation energy, $k_B$ is Boltzmann's constant and $s_0$ is the intrinsic spread of $\ln t$. The program asserts the slope by finite differences, and the spread and its leading correction by quadrature over the unexpanded law. By random sampling it asserts that independent variances add, that an offset shared by a lot leaves the spread within the lot unchanged, and that fluctuations in time average out. It also compares the 0.1 % failure time with a root search on the mixed failure distribution. For 0.9 eV, 573 K and 5 K the output shows $s_T=0.159$, which raises a total spread of 0.30 to 0.34. Of the neglected effects that it sizes, a separate line-to-line spread of 0.01 eV in $E$ is the largest and would bring the total to 0.40.

## Numerical check

```python
"""Thermal scatter of interconnect lifetimes.
Result under test: for t = A exp(E/(kB T)), a line-to-line temperature
standard deviation sigma_T gives ln t the standard deviation
    s_T = E sigma_T / (kB T0^2),
which combines with an independent intrinsic spread s0 as
    s^2 = s0^2 + s_T^2.
E: activation energy (eV), T0: mean temperature (K), kB in eV/K.
All spreads are standard deviations of the natural logarithm of lifetime.
"""
import numpy as np
from scipy.constants import k, e
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri

kB = k / e
E, T0, sigma_T, s0 = 0.9, 573.0, 5.0, 0.30
T_use = 378.0
rng = np.random.default_rng(12345)


def log_life(T, energy=E):
    """Logarithm of lifetime, up to the constant ln A."""
    return energy / (kB * T)


def thermal_spread(T, dT, energy=E):
    """Derived first-order formula."""
    return energy * dT / (kB * T**2)


nodes, weights = np.polynomial.hermite_e.hermegauss(30)
weights = weights / weights.sum()


def spread_by_quadrature(T, dT):
    """Spread for normal temperatures, from the unexpanded law."""
    y = log_life(T + dT * nodes)
    mean = weights @ y
    return np.sqrt(weights @ (y - mean)**2)


# Slope of the logarithmic lifetime
h = 0.01
slope_numeric = (log_life(T0 + h) - log_life(T0 - h)) / (2 * h)
slope = -thermal_spread(T0, 1.0)
assert abs(slope_numeric / slope - 1) < 1e-6

# First-order spread against the unexpanded law, two distribution shapes
s_T = thermal_spread(T0, sigma_T)
s_T_full = spread_by_quadrature(T0, sigma_T)
assert abs(s_T_full / s_T - 1) < 1e-3
x, w = np.polynomial.legendre.leggauss(20)
w = w / 2
y = log_life(T0 + np.sqrt(3) * sigma_T * x)
s_T_uniform = np.sqrt(w @ (y - w @ y)**2)
assert abs(s_T_uniform / s_T - 1) < 1e-3
assert abs(s_T - 0.16) < 0.005

# Leading correction for normal temperatures, tested also where it is larger
u = sigma_T / T0
for dT in (5.0, 20.0):
    excess = spread_by_quadrature(T0, dT) / thermal_spread(T0, dT) - 1
    assert abs(excess / (4 * (dT / T0)**2) - 1) < 0.03

# Variances add for independent causes; correlation changes the sum
n = 400000
g_T, g_0, g_E = rng.standard_normal((3, n))
T_lines = T0 + sigma_T * g_T
s_total = np.hypot(s0, s_T)
s_sampled = np.std(log_life(T_lines) + s0 * g_0)
assert abs(s_sampled / s_total - 1) < 0.006
assert abs(s_sampled - (s0 + s_T)) > 0.1
rho = 0.2
g_corr = -rho * g_T + np.sqrt(1 - rho**2) * g_0
s_corr = np.sqrt(s0**2 + s_T**2 + 2 * rho * s0 * s_T)
s_corr_sampled = np.std(log_life(T_lines) + s0 * g_corr)
assert abs(s_corr_sampled / s_corr - 1) < 0.006

# A temperature offset shared by a lot moves its centre, not its width
lots, lines = 20000, 20
T_lot = T0 + sigma_T * rng.standard_normal((lots, 1))
logs = log_life(T_lot) + s0 * rng.standard_normal((lots, lines))
s_within = np.sqrt(np.mean(np.var(logs, axis=1, ddof=1)))
s_centres = np.std(logs.mean(axis=1))
assert abs(s_within / s0 - 1) < 0.01
assert abs(s_centres / np.sqrt(s_T**2 + s0**2 / lines) - 1) < 0.03

# Fluctuations in time: damage accumulates until it reaches a fixed total
N = 25
samples = 20000
T_time = T0 + sigma_T * rng.standard_normal((samples, 2 * N))
rates = np.exp(log_life(T0) - log_life(T_time))
damage = np.cumsum(rates, axis=1)
assert np.all(damage[:, -1] > N)
last = np.argmax(damage >= N, axis=1)
row = np.arange(samples)
life = last + 1 - (damage[row, last] - N) / rates[row, last]
s_time = np.std(np.log(life))
assert abs(s_time / (s_T / np.sqrt(N)) - 1) < 0.04
mean_rate = weights @ np.exp(log_life(T0) - log_life(T0 + sigma_T * nodes))
rate_shift = s_T**2 / 2 - E / (kB * T0) * u**2
assert abs(np.log(mean_rate) / rate_shift - 1) < 0.02

# Early failures: root of the mixed failure distribution
p = 0.001
z = ndtri(p)
centres = log_life(T0 + sigma_T * nodes) - log_life(T0)


def failed_fraction(log_t):
    return weights @ ndtr((log_t - centres) / s0)


log_tp = brentq(lambda v: failed_fraction(v) - p, -4, 0)
assert abs(log_tp - z * s_total) < 0.01
early_factor = np.exp(z * (s_total - s0))
early_factor_full = np.exp(log_tp - z * s0)
early_factor_wrong = np.exp(z * s_T)

# Same temperature scatter at the temperature of use
s_use = thermal_spread(T_use, sigma_T)
assert abs(spread_by_quadrature(T_use, sigma_T) / s_use - 1) < 2e-3

# Neglected: prefactor T/resistivity of void-growth-limited lifetime
alpha, T_ref = 0.003, 293.0


def log_life_growth(T):
    return np.log(T / (1 + alpha * (T - T_ref))) + log_life(T)


term_T = 1 / T0
term_res = -alpha / (1 + alpha * (T0 - T_ref))
slope_growth = (log_life_growth(T0 + h) - log_life_growth(T0 - h)) / (2 * h)
assert abs(slope_growth / (slope + term_T + term_res) - 1) < 1e-6

# Neglected: Joule heating, uncertainty and line-to-line spread of E
joule_rise, joule_scatter = 5.0, 0.5
s_T_joule = thermal_spread(T0 + joule_rise, sigma_T)
s_joule = thermal_spread(T0, joule_scatter)
sigma_E = 0.01
s_E = sigma_E / (kB * T0)
s_with_E = np.sqrt(s0**2 + s_T**2 + s_E**2)
s_with_E_sampled = np.std(log_life(T_lines, E + sigma_E * g_E) + s0 * g_0)
assert abs(s_with_E_sampled / s_with_E - 1) < 0.006

print(f"Activation energy: {E:.2f} eV")
print(f"Mean oven temperature: {T0:.0f} K")
print(f"Temperature standard deviation: {sigma_T:.1f} K")
print(f"Intrinsic log spread s0: {s0:.2f} (no unit)")
print(f"Boltzmann constant: {kB:.6e} eV/K")
print(f"Thermal energy kB*T0: {kB*T0:.5f} eV")
print(f"Ratio E/(kB*T0): {E/(kB*T0):.3f} (no unit)")
print(f"Ratio sigma_T/T0: {u:.6f} (no unit)")
print(f"Slope d ln t/dT: {slope:.5f} per K")
print(f"Slope by finite difference: {slope_numeric:.5f} per K")
print(f"Thermal log spread s_T, formula: {s_T:.5f} (no unit)")
print(f"s_T, unexpanded law, normal T: {s_T_full:.5f} (no unit)")
print(f"s_T, unexpanded law, uniform T: {s_T_uniform:.5f} (no unit)")
print(f"Relative correction, normal T, 4(sigma_T/T0)^2: {4*u**2:.2e} (no unit)")
print(f"Total log spread, formula: {s_total:.4f} (no unit)")
print(f"Total log spread, sampled: {s_sampled:.4f} (no unit)")
print(f"Increase of total over s0: {s_total-s0:.4f} (no unit)")
print(f"Plain sum s0+s_T (wrong here): {s0+s_T:.4f} (no unit)")
print(f"Shared lot offset, lines per lot: {lines} (count)")
print(f"Shared offset, spread within lot: {s_within:.4f} (no unit)")
print(f"Shared offset, spread of lot means: {s_centres:.4f} (no unit)")
print(f"Time fluctuation, intervals per life: {N} (count)")
print(f"Time fluctuation, sampled spread: {s_time:.4f} (no unit)")
print(f"Time fluctuation, s_T/sqrt(N): {s_T/np.sqrt(N):.4f} (no unit)")
print(f"Log rise of mean damage rate: {np.log(mean_rate):.4f} (no unit)")
print(f"Early-failure fraction p: {100*p:.1f} %")
print(f"Normal quantile z_p: {z:.4f} (no unit)")
print(f"Factor on t_p, formula: {early_factor:.4f} (no unit)")
print(f"Factor on t_p, root search: {early_factor_full:.4f} (no unit)")
print(f"Factor on t_p, plain sum: {early_factor_wrong:.4f} (no unit)")
print(f"Temperature of use: {T_use:.0f} K")
print(f"s_T for the same scatter in use: {s_use:.4f} (no unit)")
print(f"Resistivity coefficient (rough): {alpha:.4f} per K")
print(f"Resistivity reference temperature: {T_ref:.0f} K")
print(f"Slope term from factor T: {term_T:.5f} per K")
print(f"Slope term from resistivity: {term_res:.5f} per K")
print(f"Slope with both prefactors: {slope_growth:.5f} per K")
print(f"s_T with both prefactors: {-slope_growth*sigma_T:.4f} (no unit)")
print(f"Joule temperature rise (assumed): {joule_rise:.1f} K")
print(f"s_T with this rise: {s_T_joule:.4f} (no unit)")
print(f"Joule rise scatter (assumed): {joule_scatter:.1f} K")
print(f"Log spread from Joule scatter: {s_joule:.4f} (no unit)")
for energy in (0.8, 1.0):
    value = thermal_spread(T0, sigma_T, energy)
    print(f"s_T if E is {energy:.1f} eV: {value:.4f} (no unit)")
print(f"Correlation rho (assumed): {rho:.1f} (no unit)")
print(f"Total spread with this rho: {s_corr:.4f} (no unit)")
print(f"Line-to-line spread of E (assumed): {sigma_E:.3f} eV")
print(f"Log spread from spread of E: {s_E:.4f} (no unit)")
print(f"Total with separate E spread: {s_with_E:.4f} (no unit)")
print("all good")
```

Running it gives:

```
Activation energy: 0.90 eV
Mean oven temperature: 573 K
Temperature standard deviation: 5.0 K
Intrinsic log spread s0: 0.30 (no unit)
Boltzmann constant: 8.617333e-05 eV/K
Thermal energy kB*T0: 0.04938 eV
Ratio E/(kB*T0): 18.227 (no unit)
Ratio sigma_T/T0: 0.008726 (no unit)
Slope d ln t/dT: -0.03181 per K
Slope by finite difference: -0.03181 per K
Thermal log spread s_T, formula: 0.15905 (no unit)
s_T, unexpanded law, normal T: 0.15910 (no unit)
s_T, unexpanded law, uniform T: 0.15908 (no unit)
Relative correction, normal T, 4(sigma_T/T0)^2: 3.05e-04 (no unit)
Total log spread, formula: 0.3396 (no unit)
Total log spread, sampled: 0.3393 (no unit)
Increase of total over s0: 0.0396 (no unit)
Plain sum s0+s_T (wrong here): 0.4590 (no unit)
Shared lot offset, lines per lot: 20 (count)
Shared offset, spread within lot: 0.3003 (no unit)
Shared offset, spread of lot means: 0.1726 (no unit)
Time fluctuation, intervals per life: 25 (count)
Time fluctuation, sampled spread: 0.0319 (no unit)
Time fluctuation, s_T/sqrt(N): 0.0318 (no unit)
Log rise of mean damage rate: 0.0112 (no unit)
Early-failure fraction p: 0.1 %
Normal quantile z_p: -3.0902 (no unit)
Factor on t_p, formula: 0.8849 (no unit)
Factor on t_p, root search: 0.8884 (no unit)
Factor on t_p, plain sum: 0.6117 (no unit)
Temperature of use: 378 K
s_T for the same scatter in use: 0.3655 (no unit)
Resistivity coefficient (rough): 0.0030 per K
Resistivity reference temperature: 293 K
Slope term from factor T: 0.00175 per K
Slope term from resistivity: -0.00163 per K
Slope with both prefactors: -0.03169 per K
s_T with both prefactors: 0.1585 (no unit)
Joule temperature rise (assumed): 5.0 K
s_T with this rise: 0.1563 (no unit)
Joule rise scatter (assumed): 0.5 K
Log spread from Joule scatter: 0.0159 (no unit)
s_T if E is 0.8 eV: 0.1414 (no unit)
s_T if E is 1.0 eV: 0.1767 (no unit)
Correlation rho (assumed): 0.2 (no unit)
Total spread with this rho: 0.3666 (no unit)
Line-to-line spread of E (assumed): 0.010 eV
Log spread from spread of E: 0.2025 (no unit)
Total with separate E spread: 0.3954 (no unit)
all good
```
